# How fast does a 10 nm end-cooled filament respond thermally?: verification in Python

```python
"""
Result under test: a filament of length L, cooled at both ends and insulated
at its sides, has the slowest thermal time tau = L^2/(pi^2 D), D = k/C.
k: thermal conductivity; C: heat capacity per volume; a: filament radius;
G: contact conductance per area; l = k/G: contact extrapolation length;
alpha: relative rise of resistivity per kelvin; v: heat-carrier speed.
Lengths are in nm, times in ps, and temperatures in K unless stated.
Material values are rough ones for an oxygen-deficient SrTiO3 filament.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse import csc_matrix, diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import j1

L = 10.0
a = 2.5
k = 3.0             # W/(m K)
C = 3.0e6           # J/(m^3 K)
k_electrode = 50.0  # W/(m K)
alpha = 0.008       # 1/K
rise = 20.0         # K, peak rise without feedback
v = 5.0             # nm/ps, equal to km/s
D_si = k / C
D = D_si * 1e6      # nm^2/ps
tau = L**2 / (np.pi**2 * D)


def axial_matrix(n, l_left=0.0, l_right=0.0):
    """Finite-volume heat operator; an infinite l means an insulated end."""
    h = L / n
    A = np.zeros((n, n))
    for i in range(n - 1):
        g = D / h**2
        A[i, i] -= g
        A[i + 1, i + 1] -= g
        A[i, i + 1] += g
        A[i + 1, i] += g
    A[0, 0] -= D / (h * (h / 2 + l_left))
    A[-1, -1] -= D / (h * (h / 2 + l_right))
    return A


def numerical_slowest(l_left, l_right):
    return -1 / np.linalg.eigvalsh(axial_matrix(300, l_left, l_right))[-1]


def contact_root(biot):
    return brentq(lambda x: x * np.sin(x) - biot * np.cos(x), 0, np.pi / 2,
                  xtol=1e-14)


def contact_time(l):
    return L**2 / (4 * D * contact_root(L / (2 * l))**2)


# Slowest times from direct diagonalization
tau_numeric = numerical_slowest(0.0, 0.0)
tau_one_end = 4 * tau
assert abs(tau_numeric / tau - 1) < 1e-4
assert abs(numerical_slowest(0.0, np.inf) / tau_one_end - 1) < 1e-4
eigenvalues = np.linalg.eigvalsh(axial_matrix(300))
tau_second = L**2 / (4 * np.pi**2 * D)
assert abs(-1 / eigenvalues[-2] / tau_second - 1) < 1e-3

# Midpoint response, by mode sums and by direct evolution
m = np.arange(60)
odd = 2 * m + 1
sign = (-1.0)**m


def heating_remainder(t):
    return 32 / np.pi**3 * np.sum(sign / odd**3 * np.exp(-odd**2 * t / tau))


def cooling_fraction(t):
    return 4 / np.pi * np.sum(sign / odd * np.exp(-odd**2 * t / tau))


t_heat = brentq(lambda t: heating_remainder(t) - np.exp(-1), 1, 50)
t_cool = brentq(lambda t: cooling_fraction(t) - np.exp(-1), 1, 50)
n = 101
A = axial_matrix(n)
middle = n // 2


def heated_midpoint(t, peak, feedback):
    """Evolution from cold at constant current, using an augmented matrix."""
    source = 8 * D * peak / L**2
    B = np.zeros((n + 1, n + 1))
    B[:n, :n] = A + source * feedback * np.eye(n)
    B[:n, n] = source
    return expm(B * t)[middle, n]


steady = np.linalg.solve(-A, np.full(n, 8 * D * rise / L**2))[middle]
assert abs(steady / rise - 1) < 1e-3
assert abs(heated_midpoint(t_heat, rise, 0.0) / rise
           - (1 - np.exp(-1))) < 1e-3
assert abs((expm(A * t_cool) @ np.ones(n))[middle] - np.exp(-1)) < 1e-3

# Contact resistance: transcendental equation against diagonalization
G_values = np.array([100.0, 300.0, 1000.0])  # MW/(m^2 K)
l_values = k / (G_values * 1e6) * 1e9
tau_contacts = np.array([contact_time(l) for l in l_values])
for l, predicted in zip(l_values, tau_contacts):
    assert abs(numerical_slowest(l, l) / predicted - 1) < 1e-4
tau_sums = tau + L * l_values / (2 * D)
scan = np.logspace(-3, 3, 601)
scan_error = np.array([(1 / b + 4 / np.pi**2) * contact_root(b)**2 - 1
                       for b in scan])
assert scan_error.min() > -1e-8 and scan_error.max() < 0.06

# Electrode spreading: on-axis rise below a uniformly heated disc
for depth in (0.2, 0.5, 1.0):   # depth divided by disc radius
    integral = quad(lambda x: j1(x) * np.exp(-depth * x) / x if x else 0.5,
                    0, 40 / depth, limit=500)[0]
    direct = np.sqrt(1 + depth**2) - depth
    assert abs(integral - direct) < 1e-7
l_electrode = k * a / k_electrode
tau_electrode = contact_time(l_electrode)


# Side loss: separated formula against a two-dimensional simulation
def core_fraction(t, axial_time):
    return np.exp(-t / axial_time) * (1 - np.exp(-a**2 / (4 * D * t)))


def simulated_core(l, wave_number, t_end):
    nr, nz, steps = 160, 21, 150
    dr = 20.0 / nr
    r = (np.arange(nr) + 0.5) * dr
    edge = np.arange(1, nr) * dr
    up = D * edge / (r[:-1] * dr**2)
    down = D * edge / (r[1:] * dr**2)
    diagonal = np.zeros(nr)
    diagonal[:-1] -= up
    diagonal[1:] -= down
    R = diags([down, diagonal, up], [-1, 0, 1])
    Z = csc_matrix(axial_matrix(nz, l, l))
    M = (kron(R, identity(nz)) + kron(identity(nr), Z)).tocsc()
    z = (np.arange(nz) + 0.5) * L / nz - L / 2
    u = np.outer(r < a, np.cos(wave_number * z)).ravel()
    dt = t_end / steps
    one = identity(nr * nz, format="csc")
    solver = splu((one - dt / 2 * M).tocsc())
    forward = (one + dt / 2 * M).tocsr()
    for _ in range(steps):
        u = solver.solve(forward @ u)
    return u[nz // 2]


for l, axial_time in ((0.0, tau), (l_values[0], tau_contacts[0])):
    wave = 1 / np.sqrt(D * axial_time)
    simulation = simulated_core(l, wave, 3.0)
    assert abs(simulation / core_fraction(3.0, axial_time) - 1) < 0.01
t_core = brentq(lambda t: core_fraction(t, tau) - np.exp(-1), 0.01, 50)
t_core_contact = brentq(
    lambda t: core_fraction(t, tau_contacts[0]) - np.exp(-1), 0.01, 50)


# Electrothermal feedback: late relaxation after current is switched on
def feedback_time(peak):
    return tau / (1 - 8 * alpha * peak / np.pi**2)


for peak in (rise, 120.0):
    predicted = feedback_time(peak)
    y = [heated_midpoint(c * predicted, peak, alpha) for c in (3, 4, 5)]
    measured = -predicted / np.log((y[2] - y[1]) / (y[1] - y[0]))
    assert abs(measured / predicted - 1) < 0.005
runaway_rise = np.pi**2 / (8 * alpha)
for factor in (0.98, 1.02):
    shift = 8 * D * factor * runaway_rise * alpha / L**2
    growth = np.linalg.eigvalsh(A + shift * np.eye(n))[-1]
    assert (growth > 0) == (factor > 1)

# Size of non-diffusive transport
mean_free_path = 3 * D / v
flight_time = mean_free_path / v

print(f"Filament length: {L:.1f} nm")
print(f"Filament radius: {a:.1f} nm")
print(f"Filament conductivity (rough): {k:.1f} W/(m K)")
print(f"Heat capacity per volume (rough): {C/1e6:.1f} MJ/(m^3 K)")
print(f"Diffusivity: {D_si:.2e} m^2/s")
print(f"Diffusivity: {D:.3f} nm^2/ps")
print(f"Bare scale L^2/D: {L**2/D:.1f} ps")
print(f"Slowest time, both ends cooled, formula: {tau:.3f} ps")
print(f"Slowest time, both ends cooled, numerical: {tau_numeric:.3f} ps")
print(f"Slowest time, both ends cooled: {tau*1e-12:.3e} s")
print(f"Second mode time: {tau_second:.3f} ps")
print(f"Slowest time, one end cooled: {tau_one_end:.2f} ps")
print(f"Midpoint 63% heating time: {t_heat:.2f} ps")
print(f"Midpoint 1/e cooling time, uniform start: {t_cool:.2f} ps")
print(f"Slowest time if diffusivity halves: {2*tau:.2f} ps")
for G, l, t, estimate in zip(G_values, l_values, tau_contacts, tau_sums):
    print(f"Contact G = {G:.0f} MW/(m^2 K): l = {l:.1f} nm, "
          f"slowest time = {t:.1f} ps, sum estimate = {estimate:.1f} ps")
print(f"Largest error of sum estimate in scan: {100*scan_error.max():.1f} %")
print(f"Electrode conductivity (rough): {k_electrode:.0f} W/(m K)")
print(f"Electrode extrapolation length: {l_electrode:.2f} nm")
print(f"Main decay time, static electrode spreading: {tau_electrode:.2f} ps")
print(f"Core 1/e time, initially cold surroundings, ideal contacts: {t_core:.2f} ps")
print(f"Core 1/e time, initially cold surroundings, G = {G_values[0]:.0f} MW/(m^2 K): "
      f"{t_core_contact:.2f} ps")
print(f"Resistivity coefficient (rough): {alpha:.3f} 1/K")
print(f"Chosen peak rise without feedback: {rise:.0f} K")
print(f"Constant-current time with feedback: {feedback_time(rise):.2f} ps")
print(f"Runaway value of no-feedback peak rise: {runaway_rise:.0f} K")
print(f"Heat-carrier speed (rough): {v:.1f} km/s")
print(f"Heat-carrier mean free path: {mean_free_path:.2f} nm")
print(f"Mean free path / filament length: {mean_free_path/L:.3f} (no unit)")
print(f"Heat-carrier flight time: {flight_time:.2f} ps")
print("all tests passed")
```

Output:

```
Filament length: 10.0 nm
Filament radius: 2.5 nm
Filament conductivity (rough): 3.0 W/(m K)
Heat capacity per volume (rough): 3.0 MJ/(m^3 K)
Diffusivity: 1.00e-06 m^2/s
Diffusivity: 1.000 nm^2/ps
Bare scale L^2/D: 100.0 ps
Slowest time, both ends cooled, formula: 10.132 ps
Slowest time, both ends cooled, numerical: 10.132 ps
Slowest time, both ends cooled: 1.013e-11 s
Second mode time: 2.533 ps
Slowest time, one end cooled: 40.53 ps
Midpoint 63% heating time: 10.45 ps
Midpoint 1/e cooling time, uniform start: 12.58 ps
Slowest time if diffusivity halves: 20.26 ps
Contact G = 100 MW/(m^2 K): l = 30.0 nm, slowest time = 158.4 ps, sum estimate = 160.1 ps
Contact G = 300 MW/(m^2 K): l = 10.0 nm, slowest time = 58.6 ps, sum estimate = 60.1 ps
Contact G = 1000 MW/(m^2 K): l = 3.0 nm, slowest time = 24.0 ps, sum estimate = 25.1 ps
Largest error of sum estimate in scan: 5.1 %
Electrode conductivity (rough): 50 W/(m K)
Electrode extrapolation length: 0.15 nm
Main decay time, static electrode spreading: 10.75 ps
Core 1/e time, initially cold surroundings, ideal contacts: 2.47 ps
Core 1/e time, initially cold surroundings, G = 100 MW/(m^2 K): 3.32 ps
Resistivity coefficient (rough): 0.008 1/K
Chosen peak rise without feedback: 20 K
Constant-current time with feedback: 11.64 ps
Runaway value of no-feedback peak rise: 154 K
Heat-carrier speed (rough): 5.0 km/s
Heat-carrier mean free path: 0.60 nm
Mean free path / filament length: 0.060 (no unit)
Heat-carrier flight time: 0.12 ps
all tests passed
```
